Shear and the Δ minima near X: a two-state model for strained Si(110)

**Result**

Two conduction minima lie at distance k₀ on either side of X. A shear coupling d lowers them and draws them towards X. With A = ħ²/mₗ, where mₗ is the longitudinal mass:

- For |d| ≤ A k₀², the distance from X is k₀ √[1 − d²/(A k₀²)²] and the energy falls by [d²/(A k₀²)]/2.
- For |d| ≥ A k₀², there is one minimum, at X, and the fall is |d| − A k₀²/2.

Two basis states are enough to derive this.

**Premises and conventions**

The wavevector q is measured from X along [001], with no transverse component. State 1 carries the [001] valley at q = −k₀. State 2 carries the [00−1] valley, which a reciprocal lattice vector brings to q = +k₀. Without shear both bands are parabolas of mass mₗ, and they cross at X. Taking the crossing energy as zero, the Hamiltonian is

H(q) = [[A q²/2 + A k₀ q, d], [d, A q²/2 − A k₀ q]], with d = D exy.

Here exy is the tensor shear strain, half the engineering shear, and D is a deformation potential. The other strain components are taken to shift both diagonal entries equally. They are left out, so "fall" means the part due to shear.

**Closed solution**

Measure energy in W = A k₀² and set u = q/k₀, δ = d/W. The matrix becomes

[[u²/2 + u, δ], [δ, u²/2 − u]].

Its eigenvalues are u²/2 ± S, with S = √(u² + δ²). Since u² = S² − δ², the lower one is

ε = (S² − δ²)/2 − S = (S − 1)²/2 − (1 + δ²)/2.

The variable S can take any value from |δ| upwards, which leaves two cases:

1. If |δ| ≤ 1, the square vanishes at S = 1. Then u² = 1 − δ² and ε = −1/2 − δ²/2.
2. If |δ| ≥ 1, the smallest square is at S = |δ|. Then u = 0 and ε = −|δ|.

Without shear the minimum is ε = −1/2. The falls are therefore δ²/2 and |δ| − 1/2. Multiplying energies by W and u by k₀ gives the general statement. At |δ| = 1 both expressions for the fall equal 1/2.

**One case by hand**

Take δ = 3/5 and u = −4/5. The matrix is

[[−12/25, 3/5], [3/5, 28/25]].

It turns the vector (3, −1) into −17/25 times itself, so −17/25 is an eigenvalue. The trace is 16/25, which leaves 33/25 for the other. The normalised lower eigenvector is (3, −1)/√10: the state has weight 9/10 on its own valley function and 1/10 on its partner.

The general statement gives |u| = √(1 − 9/25) = 4/5 and a fall of 9/50. Subtracting this from −1/2 gives −17/25, in agreement with the diagonalisation.

| δ | distance from X, in k₀ | lowest ε | fall, in W |
|---|---|---|---|
| 0 | 1 | −1/2 | 0 |
| 3/5 | 4/5 | −17/25 | 9/50 |
| 1 | 0 | −1 | 1/2 |
| 3/2 | 0 | −3/2 | 1 |

**Shear in a tensile Si(110) film**

The film is Si on relaxed Si₁₋ₓGeₓ(110) with x = 0.2. Its in-plane strain is modelled as e∥ = ηx with an assumed η = 0.04, so e∥ = 0.800 %. The strain along the normal [110] is e⊥. In cubic axes,

exx = eyy = (e⊥ + e∥)/2, ezz = e∥, exy = (e⊥ − e∥)/2.

Linear elasticity with zero normal stress requires

(C₁₁ + C₁₂ + 2C₄₄) e⊥ + (C₁₁ + 3C₁₂ − 2C₄₄) e∥ = 0.

Solving for e⊥ and inserting it gives

exy = −e∥ (C₁₁ + 2C₁₂)/(C₁₁ + C₁₂ + 2C₄₄).

The compiled values for Si (Oses 2018) are C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa and C₄₄ = 79.51 GPa. They give exy = −0.604 %.

**Numbers for the [001] pair**

The assumed band parameters are mₗ = 0.9 electron masses, k₀ = 1.7 nm⁻¹ and D = 14 eV. The results below belong to this model.

| Quantity | Value |
|---|---|
| W = A k₀² | 245 meV |
| d = D exy | −84.6 meV |
| Distance from X | 1.60 nm⁻¹ |
| Fall (d²/W)/2 | 14.6 meV |
| Barrier at X, [(W − \|d\|)²/W]/2 | 52.4 meV |

The barrier is the lower-band energy at X, −|d|, minus the energy of the minimum, −(W + d²/W)/2. Here |d| < W, so the two minima remain separate. The negative sign of d changes neither their position nor their energy, since both depend on d².

Merging requires |exy| = W/D = 1.75 %. With the same elastic relation, this corresponds to a tensile in-plane strain of 2.31 %. At that strain the barrier is zero and the shear-induced fall is W/2 = 122 meV.